# Angular structure of PAW nonlocal strengths at spherical and cubic sites, part 2

In the projector augmented-wave method, site symmetry decides which nonlocal strengths \(D_{ij}=\partial E/\partial\rho_{ij}\) survive (energy \(E\), occupancies \(\rho_{ij}\), fixed smooth density \(\tilde n\)). Algebra is in atomic units; densities count electrons. True and smooth partial waves \(\phi_i=R_iY_{l_im_i}\), \(\tilde\phi_i=\tilde R_iY_{l_im_i}\), with \(i=(n,l,m)\) and real harmonics on the cube axes, agree from \(r_c\) outward. If they are complete in the sphere, \(D_{ij}\) has the two-matrix-element form
\[ D_{ij}=\langle\phi_i|T+v|\phi_j\rangle-\langle\tilde\phi_i|T+\tilde v|\tilde\phi_j\rangle , \]
with \(T\) kinetic and \(v,\tilde v\) the all-electron and smooth potentials.

The compensation charge \(\hat Q_{ij}\) has shapes \(g_L\), \(\int g_Lr^{L+2}dr=1\), and moments
\[ q^L_{ij}=\int_0^{r_c}r^{L+2}\,(R_iR_j-\tilde R_i\tilde R_j)\,dr . \]
For local potentials, component \(LM\) enters \(D_{ij}\) through a Gaunt coefficient, which requires \(|l_i-l_j|\le L\le l_i+l_j\) and \(l_i+l_j+L\) even, times
\[ W^{LM}_{ij}=\int_0^{r_c}r^2\big(v^1_{LM}R_iR_j-\tilde v^1_{LM}\tilde R_i\tilde R_j\big)dr+q^L_{ij}\int_0^{r_c}r^2g_Lh_{LM}\,dr . \]
Here \(v^1,\tilde v^1\) are the one-centre potentials, including exchange-correlation \(v_{xc}\), and \(h\) is the smooth Coulomb potential minus its one-centre counterpart. A constant in \(h\) adds itself times \(q^0\) to \(\bar D\) below.

Cubic sites have no \(L=1,2\) potential, \(L=3\) only in \(T_d\) and \(T\), and one \(L=4\) function. With \(A=x^4+y^4+z^4\) on the unit sphere,
\[ K_4=c\,\big(A-\tfrac35\big),\qquad c=\sqrt{\frac{525}{16\cdot4\pi}}=\frac{5\sqrt{21}}{4\sqrt{4\pi}} , \]
\[ \langle e_g|K_4|e_g\rangle=\frac{3}{\sqrt{84\pi}}=0.184674,\qquad\langle t_{2g}|K_4|t_{2g}\rangle=-\frac{2}{\sqrt{84\pi}}=-0.123116 . \]
The d-d block's shape followed from the twofold rotations and the cyclic permutation of the axes, which rotates the \(e_g\) pair by \(120^\circ\) in its plane. With \(v_4(r)=\int vK_4\,d\Omega\) and \(W^4\) the integral \(W\) built from \(K_4\) components,
\[ D_{nm,n'm'}=\delta_{mm'}\big[\bar D_{nn'}+\gamma_m\kappa_{nn'}\big],\quad \bar D=\Delta T+\frac{W^{00}}{\sqrt{4\pi}},\quad\kappa=\frac{W^4}{\sqrt{84\pi}}, \]
where \(\gamma=3\) on \(e_g\), \(\gamma=-2\) on \(t_{2g}\), and \(\Delta T\) is the true-minus-smooth kinetic term.

The symmetry argument for the shape did not use locality. Any real block that is symmetric in \(m,m'\) and invariant under the group has one value \(a\) on \(e_g\) and one value \(b\) on \(t_{2g}\); its mean is \((2a+3b)/5\), and the deviations \(\tfrac35(a-b)\) and \(-\tfrac25(a-b)\) stand as \(3:-2\). This covers nonlocal one-centre terms, such as a Hubbard correction or exact exchange, with cubic occupancies. For such terms a block with \(n\neq n'\) need not be symmetric, and in \(T\) and \(T_h\) an antisymmetric \(e_g\) element, which commutes with the plane rotation, is allowed. In \(O\), \(O_h\) and \(T_d\) an operation reversing \(x^2-y^2\) at fixed \(3z^2-r^2\) removes it. What locality adds is the identification of the mean with \(L=0\) and of \(\kappa\) with a radial integral. The cubic matrix stays diagonal in \(l\) for s, p and d channels in \(O_h\), \(O\) and \(T_h\), but not in general: s-d needs \(L=2\) and vanishes, p-p has \(L=0,2\) and stays scalar, but p-f admits \(L=4\), and in \(T_d\) and \(T\) p-d, s-f and d-f admit \(L=3\).

Three sources feed \(W^4\). With occupations \(f_e\) and \(f_t\) per orbital, the d density \(R^2\sum_mf_mY_{2m}^2\) has the \(K_4\) component
\[ n_4=R^2\,\frac{2f_e\cdot3+3f_t\cdot(-2)}{\sqrt{84\pi}}=\frac{6(f_e-f_t)}{\sqrt{84\pi}}R^2 , \]
and its Coulomb potential is \(\tfrac{4\pi}{9}\int r_<^4r_>^{-5}n_4r'^2dr'\), from the multipole expansion \(|\mathbf r-\mathbf r'|^{-1}=\sum\frac{4\pi}{2L+1}r_<^Lr_>^{-L-1}Y_{LM}Y_{LM}'\). The xc potential is nonlinear in the density and must be projected on \(K_4\). For external charges at \(\mathbf R_k\), \(|\mathbf R_k|=R_0>r_c\), with electron energy \(Q/|\mathbf r-\mathbf R_k|\), the same expansion gives \(v_4=\tfrac{4\pi}{9}Q\,r^4R_0^{-5}\sum_kK_4(\hat R_k)\). On an axis \(A=1\) and \(K_4=\tfrac25c=\sqrt{21}/(2\sqrt{4\pi})\), so six charges give \(v_4=\tfrac{4\pi}{9}\cdot\tfrac{3\sqrt{21}}{\sqrt{4\pi}}Qr^4/R_0^5=\sqrt{84\pi}\,Qr^4/(3R_0^5)\). This potential is part of \(h\), and the normalization of \(g_4\) turns the last term of \(W\) into
\[ \kappa_{\rm ext}=\frac{Q\,q^4}{3R_0^5},\qquad 5\kappa_{\rm ext}=\frac53\,\frac{Q\,q^4}{R_0^5}, \]
the point-charge crystal-field splitting with \(\langle r^4\rangle\) replaced by the moment \(q^4\) that pseudization removed. If \(\hat Q\) stops at \(L=2\) this term is lost. The \(L=0\) part is the constant \(6Q/R_0\), which adds \(6Qq^0/R_0\) to \(\bar D\). On a body diagonal \(A=\tfrac13\) and \(A-\tfrac35=-\tfrac4{15}\). Against the octahedral sum \(6\cdot\tfrac25=\tfrac{36}{15}\), four tetrahedral charges give \(-\tfrac{16}{15}\) and eight cubic ones \(-\tfrac{32}{15}\), that is \(-\tfrac49\) and \(-\tfrac89\) of the octahedral \(\kappa_{\rm ext}\) at equal \(Q\) and \(R_0\).

The example is Ni\(^{2+}\) in nonrelativistic, spin-unpolarized LDA (Slater exchange, VWN correlation), solved self-consistently as a spherical \(3d^8\) ion in a radial Gaussian basis, with an argon core. The partial waves are 4s, 4p, 3d, 4d and 4f. The 3d wave, at \(-28.91\) eV, is normalized in all space and has 0.958 of its norm within \(r_c=1.1\) Å; the empty waves are normalized in the sphere. The pseudo waves continue \(R/r^l\) inward as a cubic Taylor polynomial in \(r^2\), which gives \(q^0=0.782147\) and \(q^4=0.0456466\) Å\(^4\) for 3d-3d. The compensation shapes are \(g_L\propto r^L(1-r^2/r_c^2)^3\), and the pseudo-core continues \(\ln n_c\) inward as a quadratic Taylor polynomial in \(r^2\); the Hartree and xc parts of \(\kappa\) below refer to these choices. The \(21\times21\) matrix was integrated on a rotated angular grid without cubic symmetry, so that the zeros are not imposed by the quadrature. The values quoted are taken from the numerical output or follow from it by arithmetic; the trailing digits of the radial integrals depend on the radial quadrature and are kept so that the arithmetic can be followed.

For the spherical ion the largest element off-diagonal in \((l,m)\) is \(1.5\times10^{-12}\) eV, while the d channels give \(D_{3d,3d}=-30.26\) eV, \(D_{4d,4d}=2.81\) eV and \(D_{3d,4d}=-13.59\) eV. The cubic case freezes the 3d radial function, occupies \(t_{2g}^6e_g^2\) (\(f_t=2\), \(f_e=1\), \(n_4=-0.369349R^2\)) and adds six charges \(-2\) (\(Q=2\)) at 2.1 Å, roughly the nearest shell in NiO. Spin polarization, covalency, self-consistency in the field, further shells and relativity are left out, so the digits check the algebra and are not predictions for the oxide. The mean moves from \(-30.2588\) to \(34.1153\) eV, by 64.374 eV, of which \(6Qq^0/R_0=64.358\) eV is the constant of the charges. The kinetic term and the \(L=0\) density, with eight d electrons in both cases, are unchanged, so the remaining 0.016 eV is the change of the spherical part of the nonlinear xc potential. The external part of \(\kappa\) follows from the same constant,
\[ \kappa_{\rm ext}=\frac{6Qq^0}{R_0}\,\frac{q^4}{18\,q^0R_0^4}=\frac{64.3579\times0.0456466}{18\times0.782147\times2.1^4}\ {\rm eV}=0.01073\ {\rm eV}, \]
and with the Hartree and xc parts
\[ \kappa=0.01073-0.22070+0.14739=-0.06258\ {\rm eV},\qquad W^4=-1.01653\ {\rm eV}. \]
The predicted shifts are \(-1.01653\times0.184674=-0.1877\) eV and \(+1.01653\times0.123116=+0.1252\) eV. Quadrature gives \(D_{e_g}=33.9276\) eV and \(D_{t_{2g}}=34.2405\) eV, which lie \(-0.1877\) and \(+0.1252\) eV from \(\bar D\). The ratio is \(-1.5\) to six figures here and in the 3d-4d and 4d-4d blocks, where \(\kappa\approx-0.061\) eV in both. The splitting is
\[ D_{e_g}-D_{t_{2g}}=5\kappa=-0.3129\ {\rm eV}=-0.01150\ {\rm hartree}, \]
and a central difference of \(E\) under transfer of charge from \(d_{xy}\) to \(d_{z^2}\) at fixed \(\tilde n\) gives the same \(-0.3129\) eV. The two-matrix-element form was tested for the Hartree and external terms; for xc it coincides with the definition in this model.

The sign is opposite to that of the octahedral charges: in \(D\) the \(e_g\) orbitals lie below \(t_{2g}\). The ion's own asphericity dominates, with a Hartree term about twenty times the external one. Since \(n_4<0\) and the Coulomb kernel is positive, the all-electron Hartree \(K_4\) potential is negative at every radius, because electrons missing along the axes repel an \(e_g\) electron less. The smooth Hartree component has the same sign, since \(q^4>0\) and \(g_4\ge0\), and the Hartree part of \(\kappa\) is the difference of the all-electron and smooth matrix elements, so its negative sign is a computed result; the same holds for the sign of the xc part. To first order in \(n_4\) the xc component is \(n_4\,dv_{xc}/dn\), which is positive where \(v_{xc}\) falls with density, and the computed xc term cancels about two thirds of the Hartree term. Nor is \(5\kappa\) the ligand-field splitting. It is the difference of the in-sphere all-electron splitting, \(-0.2089\) eV, and the in-sphere pseudo splitting, \(+0.1040\) eV, and it changes with \(r_c\) and the pseudization. At \(r=0.504\) Å the all-electron potential has \(v_4=-1.387\) eV and an \(L=6\) part of norm 0.052 eV, which the formula omits while still reproducing the quadrature. The couplings across \(l\) are \(D(4p_z,4f_{z^3})=3.3\) meV for the octahedral site and \(D(4p_z,3d_{xy})=1.1\) meV from four tetrahedral charges; for the latter field the d block keeps the \(3:-2\) form and the splitting ratio is \(-0.444444\).

Lower symmetry breaks the pattern through \(L=2\) and through \(L=4\) components other than \(K_4\). Moving the two axial charges to \(R_z\) gives a \(Y_{20}\) amplitude proportional to \(\sum_kP_2(\cos\theta_k)/R_k^3=2/R_z^3-4\cdot\tfrac12/R_0^3\), which vanishes for \(R_z=R_0\) and is negative for an elongated octahedron. At \(R_z=2.3\) Å the external term, with its \(L=2\) and \(L=4\) parts together, splits the \(e_g\) pair by \(D_{z^2}-D_{x^2-y^2}=-0.132\) eV, and it couples 4s to \(3d_{z^2}\) by 2.1 meV.

Measured from their own weighted mean, an \(e_g\) doublet and a \(t_{2g}\) triplet of eigenvalues stand as \(3:-2\) exactly, by the argument given above for the values \(a\) and \(b\) of a block. Measured from the level without the \(L=4\) field, the shifts depart from the ratio even in perfect cubic symmetry, because the field mixes radial functions, couples d to \(l=4\) and \(l=6\) states, and so moves that mean. Within the d space a field \(\lambda v_4K_4\) adds \(\gamma\lambda u(r)\), \(u=v_4/\sqrt{84\pi}\), to the radial equation. For the lowest d level second-order perturbation theory gives the shift \(\gamma\lambda a-\gamma^2\lambda^2b\), with \(a=\langle3d|u|3d\rangle\) and \(b=\sum_{n}|\langle nd|u|3d\rangle|^2/(\epsilon_{nd}-\epsilon_{3d})>0\), summed over the higher d states. The weighted mean of the five levels moves by \([2(3\lambda a-9\lambda^2b)+3(-2\lambda a-4\lambda^2b)]/5=-6\lambda^2b\), and the ratio of the shifts is
\[ \frac{3\lambda a-9\lambda^2b}{-2\lambda a-4\lambda^2b}=-\frac32\,\frac{1-3\lambda b/a}{1+2\lambda b/a}\approx-\frac32\Big(1-\frac{5\lambda b}{a}\Big). \]
For the six repulsive charges \(u>0\) at all radii, so \(a>0\), and the magnitude falls below \(3/2\) by an amount linear in \(\lambda\) at leading order. Diagonalizing the d radial problem with this \(L=4\) field alone, continued as \(r_<^4/r_>^5\) beyond \(R_0\) and without coupling to other \(l\), gives \(-1.295\) at \(\lambda=1\) and \(-1.478\) at \(\lambda=0.1\). The deviations from \(-1.5\) are 0.205 and 0.0224, a factor of 9.1 where the leading order predicts 10. These figures cover the d-space part alone: the omitted coupling to \(l=4\) and \(l=6\) is also of second order in the field, and a second-order estimate of it roughly doubles the deviation at \(\lambda=0.1\), giving a ratio near \(-1.45\).

## Values computed for the example and the checks

```
<eg|K4|eg> = 0.184674
<t2g|K4|t2g> = -0.123116
invariants of Oh, L=0..6: [1, 0, 0, 0, 1, 0, 1]
invariants of O, L=0..6: [1, 0, 0, 0, 1, 0, 1]
invariants of Td, L=0..6: [1, 0, 0, 1, 1, 0, 1]
invariants of Th, L=0..6: [1, 0, 0, 0, 1, 0, 2]
invariants of T, L=0..6: [1, 0, 0, 1, 1, 0, 2]
r_c = 1.1 A
charge distance R (rough NiO value) = 2.1 A
Q = 2 e^2
LDA eigenvalue 4s = -21.4757 eV
LDA eigenvalue 4p = -14.9462 eV
LDA eigenvalue 3d = -28.9096 eV
LDA eigenvalue 4d = -7.08749 eV
LDA eigenvalue 4f = -3.63066 eV
3d norm inside r_c = 0.957976
q0(3d,3d) = 0.782147
q4(3d,3d) = 0.0456466 A^4
dT(3d,3d) = 240.836 eV
spherical: max |D| off-diagonal in lm = 1.47378e-12 eV
spherical D(4s,4s) = 28.2202 eV
spherical D(4p,4p) = 14.4395 eV
spherical D(3d,3d) = -30.2588 eV
spherical D(3d,4d) = -13.5899 eV
spherical D(4d,4d) = 2.81026 eV
n4/R^2 = 6(fe-ft)/sqrt(84pi) = -0.369349
cubic Dbar(3d,3d) = 34.1153 eV
cubic kappa(3d,3d) = -0.0625755 eV
ratio (eg-Dbar)/(t2g-Dbar), 3d,3d = -1.5
  kappa external = 0.0107293 eV
  kappa Hartree = -0.220697 eV
  kappa xc = 0.147392 eV
  W4 = -1.01653 eV
  6 Q q0 / R (external part of Dbar) = 64.3579 eV
  D_eg = 33.9276 eV
  D_t2g = 34.2405 eV
  D_eg - D_t2g = -0.312877 eV = -0.011498 Ha
cubic Dbar(3d,4d) = 43.8667 eV
cubic kappa(3d,4d) = -0.0606367 eV
ratio (eg-Dbar)/(t2g-Dbar), 3d,4d = -1.5
cubic Dbar(4d,4d) = 52.1485 eV
cubic kappa(4d,4d) = -0.0610501 eV
ratio (eg-Dbar)/(t2g-Dbar), 4d,4d = -1.5
  in-sphere AE eg-t2g = -0.208908 eV
  in-sphere pseudo eg-t2g = 0.103969 eV
radius of potential sample = 0.504247 A
  AE potential K4 component = -1.38732 eV
  AE potential |L=6| component = 0.0521187 eV
cubic D(4pz,4f z3) = 0.00325798 eV
finite-difference dE/d(transfer xy->z2) = -0.312877 eV
tetrahedron/octahedron splitting = -0.444444
cube/octahedron splitting = -0.888889
tetrahedron D(4pz,3dxy) = 0.00108922 eV
tetragonal axial distance = 2.3 A
  D(z2)-D(x2-y2) = -0.131583 eV
  D(4s,3dz2) = 0.00209071 eV
3d eigenvalue shift ratio eg/t2g, L=4 field x 1.0 = -1.29505
3d eigenvalue shift ratio eg/t2g, L=4 field x 0.1 = -1.47757
```
